# Spontaneous decay of longitudinal acoustic phonons through cubic elasticity: test program

```python
"""
Result under test: at T = 0 a longitudinal (L) phonon of angular frequency w in
an isotropic, nondispersive solid decays into L+T and T+T pairs at a rate
  Gamma = hbar w^5/(16 pi S rho^3 cL c1^4 c2^4) * Int x^2 (1-x)^2 phi(x)^2 dx.
x = w1/w is the share of daughter 1; c1, c2 are the daughter speeds;
S = 2 for T+T and 1 for L+T; rho is density; cL, cT are sound speeds.
phi is the cubic elastic vertex for unit wavevectors. lam, mu are the Lame
constants; A, B, C are the cubic constants in the energy density
  lam/2 (tr E)^2 + mu tr E^2 + A/3 tr E^3 + B tr E tr E^2 + C/3 (tr E)^3,
with E the full nonlinear (Lagrangian) strain.
The L+L channel is collinear and marginal; it is examined separately.
"""
import itertools
import numpy as np
from scipy.integrate import quad
from scipy.constants import hbar, k as k_B, pi

rng = np.random.default_rng(4)


# ---------- elastic energy and vertices from the definition ----------
def trace(M):
    return np.trace(M, axis1=-2, axis2=-1)


def energy_density(G, moduli):
    lam, mu, A, B, C = moduli
    Gt = np.swapaxes(G, -1, -2)
    E = 0.5 * (G + Gt + Gt @ G)
    E2 = E @ E
    t1, t2, t3 = trace(E), trace(E2), trace(E2 @ E)
    return lam/2*t1**2 + mu*t2 + A/3*t3 + B*t1*t2 + C/3*t1**3


def vertex_from_energy(G0, G1, G2, moduli):
    """Coefficient of a0*a1*a2 in W(a0 G0 + a1 G1 + a2 G2).
    W has degree six, so two step sizes remove the only other odd terms."""
    def mixed(h):
        total = 0.0
        for s in itertools.product((-1, 1), repeat=3):
            total = total + s[0]*s[1]*s[2]*energy_density(
                h*(s[0]*G0 + s[1]*G1 + s[2]*G2), moduli)
        return total / (8*h**3)
    return (4*mixed(0.1) - mixed(0.2)) / 3


def dyad(e, q):
    return e[..., :, None] * q[..., None, :]


# ---------- derived formulas ----------
def phi_LT(th1, th2, moduli):
    lam, mu, A, B, C = moduli
    return (lam + 3*mu + A + 2*B)*np.cos(th1)*np.sin(th1 - 2*th2)


def phi_TT_out(th1, th2, moduli):
    lam, mu, A, B, C = moduli
    return ((lam + B)*np.cos(th1 - th2)
            + (2*mu + A/2)*np.cos(th1)*np.cos(th2))


def phi_TT_in(th1, th2, moduli):
    lam, mu, A, B, C = moduli
    return ((lam + mu)*np.cos(th1 - th2)**2
            + (mu + B + A/2)*np.cos(2*(th1 - th2)))


def phi_LL(moduli):
    lam, mu, A, B, C = moduli
    return 3*lam + 6*mu + 2*A + 6*B + 2*C


def make_moduli(rho, cL, cT, A, B, C):
    return (rho*(cL**2 - 2*cT**2), rho*cT**2, A, B, C)


def share_limits(channel, d):
    if channel == "LT":
        return (d - 1)/(d + 1), 1.0
    return (d - 1)/(2*d), (d + 1)/(2*d)


def rate_coefficient(channel, rho, cL, cT, cubic, h_bar, weight=lambda x: 1.0):
    """Gamma / w^5 from the one-dimensional formula."""
    moduli = make_moduli(rho, cL, cT, *cubic)
    d = cL/cT
    lo, hi = share_limits(channel, d)
    c1 = cL if channel == "LT" else cT
    S = 1 if channel == "LT" else 2

    def integrand(x):
        q1, q2 = x*cL/c1, (1 - x)*d
        th1 = np.arccos(np.clip((1 + q1**2 - q2**2)/(2*q1), -1, 1))
        th2 = -np.arccos(np.clip((1 + q2**2 - q1**2)/(2*q2), -1, 1))
        if channel == "LT":
            phi_sq = phi_LT(th1, th2, moduli)**2
        else:
            phi_sq = (phi_TT_out(th1, th2, moduli)**2
                      + phi_TT_in(th1, th2, moduli)**2)
        return x**2*(1 - x)**2*phi_sq*weight(x)

    value = quad(integrand, lo, hi, epsabs=0, epsrel=1e-8, limit=200)[0]
    return h_bar*value/(16*pi*S*rho**3*cL*c1**4*cT**4)


def collinear_coefficient(rho, cL, cT, cubic, h_bar):
    moduli = make_moduli(rho, cL, cT, *cubic)
    return h_bar*phi_LL(moduli)**2/(960*pi*rho**3*cL**9)


# ---------- example inputs: round model values ----------
rho, cL, cT = 2300.0, 9000.0, 5400.0
cubic = (-350e9, -50e9, -100e9)
freq = 2e12
omega = 2*pi*freq

# the same solid in units rho = cL = hbar = 1
ct = cT/cL
cubic_1 = tuple(c/(rho*cL**2) for c in cubic)
mod_1 = make_moduli(1.0, 1.0, ct, *cubic_1)

# ---------- test: vertices at random angles and random moduli ----------
z = np.array([0., 0., 1.])
n0 = np.array([1., 0., 0.])
vertex_error = 0.0
for _ in range(20):
    th1, th2 = rng.uniform(-pi, pi, 2)
    m = tuple(rng.normal(size=5))
    n1, n2 = [np.array([np.cos(t), np.sin(t), 0.]) for t in (th1, th2)]
    t1, t2 = np.cross(z, n1), np.cross(z, n2)
    G0 = dyad(n0, n0)
    cases = [(n1, t2, phi_LT(th1, th2, m)), (n1, z, 0.0),
             (z, z, phi_TT_out(th1, th2, m)),
             (t1, t2, phi_TT_in(th1, th2, m)), (t1, z, 0.0), (z, t2, 0.0)]
    for e1, e2, expected in cases:
        found = vertex_from_energy(G0, dyad(e1, n1), dyad(e2, n2), m)
        vertex_error = max(vertex_error, abs(found - expected))
    found = vertex_from_energy(G0, G0, G0, m)
    vertex_error = max(vertex_error, abs(found - phi_LL(m)))
assert vertex_error < 1e-9

# ---------- test: matrix element from oscillator matrices ----------
levels = 3
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
one = np.eye(levels)
a_ops = [np.kron(np.kron(lower, one), one), np.kron(np.kron(one, lower), one),
         np.kron(np.kron(one, one), lower)]
box_volume, test_rho, test_hbar = 7.0, 1.7, 0.6
m_test = make_moduli(test_rho, 1.0, ct, *cubic_1)
q1v, q2v = np.array([0.5, 0.4, 0.]), np.array([0.6, -0.7, 0.])
q_vecs = [q1v + q2v, q1v, q2v]
pols = [v/np.linalg.norm(v) for v in q_vecs]
pols[2] = np.cross(z, pols[2])
freqs = [np.linalg.norm(v)*c for v, c in zip(q_vecs, (1.0, 1.0, ct))]
position = rng.normal(size=3)
G_op = np.zeros((3, 3, levels**3, levels**3), complex)
for a, q, e, w in zip(a_ops, q_vecs, pols, freqs):
    amplitude = np.sqrt(test_hbar/(2*test_rho*box_volume*w))
    wave = 1j*np.exp(1j*q @ position)*a
    G_op += amplitude*np.einsum('i,j,ab->ijab', e, q, wave + wave.conj().T)


def op_product(X, Y):
    return np.einsum('ijab,jkbc->ikac', X, Y, optimize=True)


def op_trace(X):
    return np.einsum('iiab->ab', X)


lam, mu, A, B, C = m_test
e_op = 0.5*(G_op + G_op.transpose(1, 0, 2, 3))
gtg = op_product(G_op.transpose(1, 0, 2, 3), G_op)
e2 = op_product(e_op, e_op)
tr_e = op_trace(e_op)
W2_op = lam/2*tr_e @ tr_e + mu*op_trace(e2)
W3_op = (lam/2*tr_e @ op_trace(gtg) + mu*op_trace(op_product(e_op, gtg))
         + A/3*op_trace(op_product(e2, e_op)) + B*tr_e @ op_trace(e2)
         + C/3*tr_e @ tr_e @ tr_e)
parent, pair = levels**2, levels + 1
M_sq = abs(box_volume*W3_op[pair, parent])**2
Phi = vertex_from_energy(*[dyad(e, q) for e, q in zip(pols, q_vecs)], m_test)
M_sq_formula = test_hbar**3*Phi**2/(8*test_rho**3*box_volume*np.prod(freqs))
assert abs(M_sq/M_sq_formula - 1) < 1e-9
# one phonon must store half its quantum as elastic energy
for index, w in zip((levels**2, levels, 1), freqs):
    stored = box_volume*(W2_op[index, index] - W2_op[0, 0]).real
    assert abs(stored/(test_hbar*w/2) - 1) < 1e-10

# ---------- test: golden rule against a diagonalized level bath ----------
spacing, bath_rate, time = 0.01, 0.1, 10.0
bath = np.arange(-500, 501)*spacing
H = np.diag(np.concatenate(([0.0], bath)))
H[0, 1:] = H[1:, 0] = np.sqrt(bath_rate*spacing/(2*pi))
values, vectors = np.linalg.eigh(H)
survival = abs(np.sum(vectors[0]**2*np.exp(-1j*values*time)))**2
assert abs(survival/np.exp(-bath_rate*time) - 1) < 0.02


# ---------- test: rates from a direct integral over wavevectors ----------
def direct_rate(channel, q0, sigma, n_q, n_cos, cos_min=-1.0, bend=0.0):
    """Golden-rule integral with a Gaussian in place of the delta function.
    bend changes the L dispersion to w = q (1 + bend q^2)."""
    def freq_of(kind, q):
        return q*(1 + bend*q**2) if kind == "L" else ct*q

    w0 = freq_of("L", q0)
    c1 = 1.0 if channel[0] == "L" else ct
    dq = (w0 + 6*sigma)/c1/n_q
    dc = (1 - cos_min)/n_cos
    q1, cosine = np.meshgrid((np.arange(n_q) + 0.5)*dq,
                             cos_min + (np.arange(n_cos) + 0.5)*dc,
                             indexing='ij')
    q2 = np.sqrt(q0**2 + q1**2 - 2*q0*q1*cosine)
    w1, w2 = freq_of(channel[0], q1), freq_of(channel[1], q2)
    keep = abs(w0 - w1 - w2) < 5.5*sigma
    q1, q2, w1, w2, cosine = [v[keep] for v in (q1, q2, w1, w2, cosine)]
    v1 = np.stack([q1*cosine, q1*np.sqrt(1 - cosine**2), 0*q1], axis=-1)
    v2 = q0*n0 - v1

    def polarizations(kind, v, q):
        unit = v/q[:, None]
        if kind == "L":
            return [unit]
        return [np.cross(z, unit), np.broadcast_to(z, v.shape)]

    Phi_sq = 0.0
    for e1 in polarizations(channel[0], v1, q1):
        for e2 in polarizations(channel[1], v2, q2):
            Phi_sq = Phi_sq + vertex_from_energy(
                dyad(n0, q0*n0), dyad(e1, v1), dyad(e2, v2), mod_1)**2
    delta = (np.exp(-(w0 - w1 - w2)**2/(2*sigma**2))
             / (sigma*np.sqrt(2*pi)))
    S = 2 if channel[0] == channel[1] else 1
    total = np.sum(2*pi*q1**2*Phi_sq*delta/(w0*w1*w2))*dq*dc
    return total/(32*pi**2*S)


direct_ratio, exponent = {}, {}
for channel in ("LT", "TT"):
    r1 = direct_rate(channel, 1.0, 0.01, 500, 500)
    r2 = direct_rate(channel, 1.4, 0.01, 600, 600)
    formula = rate_coefficient(channel, 1.0, 1.0, ct, cubic_1, 1.0)
    direct_ratio[channel] = r1/formula
    exponent[channel] = np.log(r2/r1)/np.log(1.4)
    # finite Gaussian width and grid leave errors below two per cent
    assert abs(direct_ratio[channel] - 1) < 0.02
    assert abs(exponent[channel] - 5) < 0.05

# ---------- test: the marginal collinear channel ----------
full = collinear_coefficient(1.0, 1.0, ct, cubic_1, 1.0)
collinear = {b: direct_rate("LL", 1.0, 4e-4, 300, 1500, 0.95, b)/full
             for b in (-0.005, 0.0, 0.005)}
assert collinear[-0.005] < 0.02
assert abs(collinear[0.0] - 0.5) < 0.025
# the finite upward bend itself changes the rate by a few per cent
assert abs(collinear[0.005] - 1) < 0.06

# ---------- worked example ----------
K = {c: rate_coefficient(c, rho, cL, cT, cubic, hbar) for c in ("LT", "TT")}
rate = {c: K[c]*omega**5 for c in K}
gamma = sum(rate.values())
gamma_LL = collinear_coefficient(rho, cL, cT, cubic, hbar)*omega**5
mean_share = rate_coefficient("LT", rho, cL, cT, cubic, hbar,
                              lambda x: x)/K["LT"]


def total_rate(long_speed, trans_speed, constants):
    return omega**5*sum(rate_coefficient(c, rho, long_speed, trans_speed,
                                         constants, hbar) for c in K)


def thermal_factor(T):
    def occupation(x):
        return 1/np.expm1(min(hbar*omega*x/(k_B*T), 700.0))
    def stimulated(x):
        return 1 + occupation(x) + occupation(1 - x)
    return sum(rate_coefficient(c, rho, cL, cT, cubic, hbar, stimulated)
               for c in K)*omega**5/gamma


# dispersion of a chain with a rough plane spacing
plane_spacing = 0.27e-9


def chain_frequency(q, speed):
    return 2*speed/plane_spacing*np.sin(q*plane_spacing/2)


q_parent = omega/cL
parent_shift = 1 - chain_frequency(q_parent, cL)/omega
w_daughter = omega*share_limits("TT", cL/cT)[1]
daughter_shift = 1 - chain_frequency(w_daughter/cT, cT)/w_daughter
mismatch = 2*chain_frequency(q_parent/2, cL) - chain_frequency(q_parent, cL)

# rough cubic-crystal stiffnesses give the directional spread of speeds
c11, c12, c44 = 165e9, 65e9, 80e9


def crystal_speeds(direction):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    christoffel = (c12 + c44)*np.outer(n, n)
    christoffel[np.diag_indices(3)] = c11*n**2 + c44*(1 - n**2)
    return np.sqrt(np.linalg.eigvalsh(christoffel)/rho)


speeds = np.array([crystal_speeds(v) for v in
                   ((1, 0, 0), (1, 1, 0), (1, 1, 1))])
L_slow, L_fast = speeds[:, 2].min(), speeds[:, 2].max()
T_slow, T_fast = speeds[:, :2].min(), speeds[:, :2].max()

# elastic scattering by random atomic masses
mass_variance, atom_volume = 2e-4, 0.02e-27
disorder_rate = (mass_variance*atom_volume*omega**4/(12*pi)
                 * (1/cL**3 + 2/cT**3))
# same rate from an angular golden-rule sum over outgoing polarizations
angular_L = quad(lambda c: 2*pi*c**2, -1, 1)[0]
angular_T = quad(lambda c: 2*pi*(1 - c**2), -1, 1)[0]
disorder_direct = (mass_variance*atom_volume*omega**4/(16*pi**2)
                   * (angular_L/cL**3 + angular_T/cT**3))
assert abs(disorder_direct/disorder_rate - 1) < 1e-10
chip_thickness = 0.7e-3


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


moduli = make_moduli(rho, cL, cT, *cubic)
show("density", rho, "kg/m3")
show("L speed", cL, "m/s")
show("T speed", cT, "m/s")
for name, value in zip(("lambda", "mu", "A", "B", "C"), moduli):
    show(name, value/1e9, "GPa")
show("phonon frequency", freq/1e12, "THz")
show("L+T vertex constant", (moduli[0] + 3*moduli[1] + moduli[2]
                             + 2*moduli[3])/1e9, "GPa")
show("L+L vertex constant", phi_LL(moduli)/1e9, "GPa")
show("L+T: lowest L share", share_limits("LT", cL/cT)[0])
show("L+T: mean L share", mean_share)
show("T+T: lowest share", share_limits("TT", cL/cT)[0])
show("T+T: highest share", share_limits("TT", cL/cT)[1])
show("rate L+T", rate["LT"], "1/s")
show("rate T+T", rate["TT"], "1/s")
show("total rate", gamma, "1/s")
show("total rate / f^5", gamma/freq**5, "s^4")
show("lifetime", 1e6/gamma, "us")
show("mean free path from decay alone", 1e3*cL/gamma, "mm")
show("total rate / angular frequency", gamma/omega, digits=3)
show("rate L+L if fully open", gamma_LL, "1/s")
show("largest vertex error (random unit moduli)", vertex_error, digits=2)
show("bath survival / exponential", survival/np.exp(-bath_rate*time))
for channel in ("LT", "TT"):
    show(f"direct/formula {channel}", direct_ratio[channel])
    show(f"fitted exponent {channel}", exponent[channel])
show("L+L fraction, downward bend", collinear[-0.005], digits=3)
show("L+L fraction, straight line", collinear[0.0], digits=3)
show("L+L fraction, upward bend", collinear[0.005], digits=3)
show("splitting factor at 4 K", thermal_factor(4.0), digits=6)
show("splitting factor at 300 K", thermal_factor(300.0))
show("rough plane spacing", plane_spacing*1e9, "nm")
show("dispersion shift, parent", 100*parent_shift, "%", 3)
show("dispersion shift, highest-frequency T daughter", 100*daughter_shift, "%", 3)
show("L+L equal-split mismatch / total rate", mismatch/gamma, digits=3)
print(f"rough c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"crystal L speeds: {L_slow:.0f} to {L_fast:.0f} m/s")
print(f"crystal T speeds: {T_slow:.0f} to {T_fast:.0f} m/s")
show("rate factor, slowest L", total_rate(L_slow, cT, cubic)/gamma, digits=3)
show("rate factor, fastest L", total_rate(L_fast, cT, cubic)/gamma, digits=3)
show("rate factor, slowest T", total_rate(cL, T_slow, cubic)/gamma, digits=3)
show("rate factor, fastest T", total_rate(cL, T_fast, cubic)/gamma, digits=3)
for scale in (0.9, 1.1):
    changed = tuple(scale*c for c in cubic)
    show(f"rate factor, A and B times {scale}",
         total_rate(cL, cT, changed)/gamma, digits=3)
show("relative mass variance", mass_variance)
show("volume per atom", atom_volume*1e27, "nm3")
show("mass-disorder scattering rate", disorder_rate, "1/s")
show("chip thickness", chip_thickness*1e3, "mm")
show("chip crossing rate without scattering", cL/chip_thickness, "1/s")
print("done: every assertion held")
```

Printed output:

```
density: 2300 kg/m3
L speed: 9000 m/s
T speed: 5400 m/s
lambda: 52.16 GPa
mu: 67.07 GPa
A: -350 GPa
B: -50 GPa
C: -100 GPa
phonon frequency: 2 THz
L+T vertex constant: -196.6 GPa
L+L vertex constant: -641.1 GPa
L+T: lowest L share: 0.25
L+T: mean L share: 0.6642
T+T: lowest share: 0.2
T+T: highest share: 0.8
rate L+T: 4.506e+05 1/s
rate T+T: 1.823e+06 1/s
total rate: 2.273e+06 1/s
total rate / f^5: 7.104e-56 s^4
lifetime: 0.4399 us
mean free path from decay alone: 3.959 mm
total rate / angular frequency: 1.81e-07
rate L+L if fully open: 9.554e+05 1/s
largest vertex error (random unit moduli): 2e-14
bath survival / exponential: 1.006
direct/formula LT: 0.9968
fitted exponent LT: 5.005
direct/formula TT: 0.9996
fitted exponent TT: 5.001
L+L fraction, downward bend: 0.00024
L+L fraction, straight line: 0.499
L+L fraction, upward bend: 0.974
splitting factor at 4 K: 1.00245
splitting factor at 300 K: 13.96
rough plane spacing: 0.27 nm
dispersion shift, parent: 0.591 %
dispersion shift, highest-frequency T daughter: 1.05 %
L+L equal-split mismatch / total rate: 2.45e+04
rough c11, c12, c44: 165, 65, 80 GPa
crystal L speeds: 8470 to 9441 m/s
crystal T speeds: 4663 to 5898 m/s
rate factor, slowest L: 1.42
rate factor, fastest L: 0.788
rate factor, slowest T: 2.09
rate factor, fastest T: 0.598
rate factor, A and B times 0.9: 0.732
rate factor, A and B times 1.1: 1.32
relative mass variance: 0.0002
volume per atom: 0.02 nm3
mass-disorder scattering rate: 3.724e+07 1/s
chip thickness: 0.7 mm
chip crossing rate without scattering: 1.286e+07 1/s
done: every assertion held
```
